# Stable defect charge states from the lower envelope of formation-energy lines: a program that tests the result

```python
# Result under test: the stable charge states of a defect are the strict vertices
# of the lower convex hull of (q, e_q), found by one pass with a stack.
# Formation energy: E_q(E_F) = e_q + q*E_F, energies in eV.
# q: charge in units of e; E_F: Fermi level above the valence-band maximum.
# A transition level (a/b) is the E_F at which charges a and b have equal energy.
# Local U is the next adjacent level minus the previous one, as E_F rises.
# Example energies are round model values, not a first-principles calculation.

import math
import random
from fractions import Fraction
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

K_EV = constants.k / constants.e


def lowest_by_charge(lines):
    best = {}
    for charge, energy in lines:
        best[charge] = min(energy, best.get(charge, energy))
    return best


def transition(best, high_charge, low_charge):
    return (best[low_charge] - best[high_charge]) / (high_charge - low_charge)


def lower_envelope(lines):
    best = lowest_by_charge(lines)
    states, levels, trace = [], [], []
    for charge in sorted(best, reverse=True):
        while states:
            level = transition(best, states[-1], charge)
            remove = bool(levels) and level <= levels[-1]
            trace.append((states[-1], charge, level, remove))
            if not remove:
                levels.append(level)
                break
            states.pop()
            levels.pop()
        states.append(charge)
    return states, levels, trace


def clip_to_window(states, levels, low, high):
    bounds = [-math.inf] + list(levels) + [math.inf]
    visible = [q for i, q in enumerate(states)
               if max(bounds[i], low) < min(bounds[i + 1], high)]
    return visible, [x for x in levels if low < x < high]


def direct_minimum(lines, low, high):
    """Minimize the energy inside every interval between pairwise crossings."""
    points = {low, high}
    for (q1, e1), (q2, e2) in combinations(lines, 2):
        if q1 != q2:
            x = (e2 - e1) / (q1 - q2)
            if low < x < high:
                points.add(x)
    points = sorted(points)
    states, levels = [], []
    for left, right in zip(points[:-1], points[1:]):
        middle = (left + right) / 2
        winner = min(lines, key=lambda s: s[1] + s[0] * middle)[0]
        if not states:
            states.append(winner)
        elif winner != states[-1]:
            states.append(winner)
            levels.append(left)
    return states, levels


def local_u(best):
    charges = sorted(best, reverse=True)
    return {q: transition(best, q, b) - transition(best, a, q)
            for a, q, b in zip(charges, charges[1:], charges[2:])}


def hidden_height(best, states, charge):
    a = min(q for q in states if q > charge)
    b = max(q for q in states if q < charge)
    chord = ((charge - b) * best[a] + (a - charge) * best[b]) / (a - b)
    return best[charge] - chord


# Exact random tests, with ties, missing charges and duplicate configurations.
rng = random.Random(17)
case_count = 500
hidden_positive_u = tie_count = outside_count = 0
for _ in range(case_count):
    charges = rng.sample(range(-4, 5), rng.randint(2, 7))
    curvature = rng.randint(0, 2)
    lines = [(q, Fraction(rng.randint(0, 12) + curvature * q * q))
             for q in charges]
    lines.append((charges[0], lines[0][1] + rng.randint(-2, 2)))
    best = lowest_by_charge(lines)
    states, levels, trace = lower_envelope(lines)
    assert (states, levels) == direct_minimum(lines, Fraction(-100), Fraction(100))
    window = (Fraction(-3), Fraction(4))
    visible = clip_to_window(states, levels, *window)
    assert visible == direct_minimum(lines, *window)
    outside_count += len(states) - len(visible[0])
    assert len(trace) <= 2 * len(best) - 3

    shifted = [(q, e + 5 + q * Fraction(3, 7)) for q, e in lines]
    new_states, new_levels, _ = lower_envelope(shifted)
    assert new_states == states
    assert new_levels == [x - Fraction(3, 7) for x in levels]

    curvature_signs = local_u(best)
    for q, value in curvature_signs.items():
        tie_count += value == 0
        if value <= 0:
            assert q not in states
        elif q not in states:
            hidden_positive_u += 1
    for a, b in zip(states, states[1:]):
        hidden_run = [q for q in best if a > q > b]
        if hidden_run:
            assert any(curvature_signs[q] <= 0 for q in hidden_run)
    crossings = [transition(best, max(a, b), min(a, b))
                 for a, b in combinations(best, 2)]
    for q in set(best) - set(states):
        direct_height = min(best[q] + q * x -
                            min(e + p * x for p, e in best.items())
                            for x in crossings)
        assert direct_height == hidden_height(best, states, q)
assert hidden_positive_u > 0 and tie_count > 0 and outside_count > 0

# Main model, in the rough regime of an oxygen vacancy in HfO2.
energies = {2: Fraction("0.0"), 1: Fraction("3.9"), 0: Fraction("7.0"),
            -1: Fraction("12.3"), -2: Fraction("17.4")}
gap = Fraction("6.0")
narrow_window = Fraction("4.0")
states, levels, trace = lower_envelope(energies.items())
visible_states, visible_levels = clip_to_window(states, levels, 0, gap)
assert (visible_states, visible_levels) == direct_minimum(
    list(energies.items()), Fraction(0), gap)
narrow_states, narrow_levels = clip_to_window(states, levels, 0, narrow_window)
assert (narrow_states, narrow_levels) == direct_minimum(
    list(energies.items()), Fraction(0), narrow_window)
u_values = local_u(energies)
heights = {q: hidden_height(energies, states, q)
           for q in energies if q not in states}
for q, height in heights.items():
    assert height == -u_values[q] / 2

# A state can be hidden even though its own local U is positive.
cascade = {3: Fraction("0.0"), 2: Fraction("2.0"),
           1: Fraction("4.6"), 0: Fraction("5.4")}
cascade_states, cascade_levels, cascade_trace = lower_envelope(cascade.items())
cascade_u = local_u(cascade)
one_pass = [q for q in sorted(cascade, reverse=True)
            if q not in cascade_u or cascade_u[q] > 0]
one_pass_levels = [transition(cascade, a, b)
                   for a, b in zip(one_pass, one_pass[1:])]
assert (cascade_states, cascade_levels) == direct_minimum(
    list(cascade.items()), Fraction(-100), Fraction(100))
assert one_pass != cascade_states and cascade_u[2] > 0
assert len(cascade_trace) == 2 * len(cascade) - 3

# Finite-temperature populations; odd-electron states have spin degeneracy two.
mode_energy = 0.040
mode_count = 12
softening = 0.05


def vibrational_free_energy(quantum, temperature):
    thermal = K_EV * temperature
    return thermal * math.log(2 * math.sinh(quantum / (2 * thermal)))


def free_energies(temperature, include_vibrations):
    thermal = K_EV * temperature
    vibration_gain = mode_count * (
        vibrational_free_energy(mode_energy, temperature) -
        vibrational_free_energy(mode_energy * (1 - softening), temperature))
    return {q: float(e) - (q % 2) *
            (thermal * math.log(2) + include_vibrations * vibration_gain)
            for q, e in energies.items()}


def populations(free, fermi, temperature):
    values = np.array([free[q] + q * fermi for q in free])
    weights = np.exp(-(values - values.min()) / (K_EV * temperature))
    return dict(zip(free, weights / weights.sum()))


def peak_fraction(free, charge, temperature):
    center = float(transition(energies, charge + 1, charge - 1))
    answer = minimize_scalar(
        lambda x: -populations(free, x, temperature)[charge],
        bounds=(center - 0.3, center + 0.3), method="bounded",
        options={"xatol": 1e-9})
    return -answer.fun


peaks = {}
thermal_envelopes = {}
vibration_gains = {}
for temperature in (400, 1000):
    thermal = K_EV * temperature
    spin_only = free_energies(temperature, False)
    with_vibrations = free_energies(temperature, True)
    vibration_gains[temperature] = spin_only[-1] - with_vibrations[-1]
    for q in (1, -1):
        peaks[temperature, q] = peak_fraction(spin_only, q, temperature)
        predicted = 1 / (1 + math.exp(float(heights[q]) / thermal))
        assert abs(peaks[temperature, q] - predicted) < 1e-6
    thermal_envelopes[temperature] = lower_envelope(with_vibrations.items())[:2]
    direct_sum = -thermal * math.log(sum(
        math.exp(-(n + 0.5) * mode_energy / thermal) for n in range(1500)))
    assert abs(direct_sum - vibrational_free_energy(mode_energy, temperature)) < 1e-10
full_peak = peak_fraction(free_energies(1000, True), -1, 1000)
assert (-1 in thermal_envelopes[1000][0]) == (full_peak > 1 / 3)


def mean_charge(fermi):
    return sum(q * p for q, p in
               populations(free_energies(400, False), fermi, 400).items())


thermal_levels = [brentq(lambda x: mean_charge(x) - 1, 3.0, 4.0),
                  brentq(lambda x: mean_charge(x) + 1, 4.8, 5.6)]
assert np.allclose(thermal_levels, [float(x) for x in levels], atol=1e-6)
spin_temperature = float(heights[-1]) / (K_EV * math.log(2))


# Point charge in a cubic cell with a uniform compensating background.
def cubic_madelung(split):
    indices = np.array([(i, j, k) for i in range(-6, 7)
                        for j in range(-6, 7) for k in range(-6, 7)
                        if (i, j, k) != (0, 0, 0)])
    radius = np.sqrt((indices ** 2).sum(axis=1))
    potential = (np.sum(erfc(split * radius) / radius) +
                 np.sum(np.exp(-(math.pi * radius / split) ** 2) /
                        (math.pi * radius ** 2)) -
                 math.pi / split ** 2 - 2 * split / math.sqrt(math.pi))
    return -potential


madelung = cubic_madelung(2.0)
assert abs(madelung - cubic_madelung(3.0)) < 1e-10
dielectric = 20.0
cell_nm = 1.0
image_energy = (madelung * constants.e /
                (8 * math.pi * constants.epsilon_0 * dielectric * cell_nm * 1e-9))
uncorrected = {q: float(e) - image_energy * q * q for q, e in energies.items()}
raw_states, raw_levels, _ = lower_envelope(uncorrected.items())
raw_u = local_u(uncorrected)
for q in (1, -1):
    assert abs(float(u_values[q]) - raw_u[q] - 2 * image_energy) < 1e-10
field_mv_cm = 1.0
film_nm = 2.0
potential_drop = field_mv_cm * 1e8 * film_nm * 1e-9


def charge_text(values):
    return ", ".join("0" if q == 0 else f"{q:+d}" for q in values)


def level_text(values):
    return ", ".join(f"{float(x):.3f}" for x in values)


print(f"Random exact cases: {case_count}")
print(f"Hidden states with positive local U: {hidden_positive_u}")
for q, energy in energies.items():
    print(f"Model e_q, charge {charge_text([q])}: {float(energy):.1f} eV")
print(f"Model gap: {float(gap):.1f} eV")
for a, b, level, remove in trace:
    action = f"remove {charge_text([a])}" if remove else "accept"
    print(f"Trace ({charge_text([a])}/{charge_text([b])}): "
          f"{float(level):.2f} eV, {action}")
print("Stable charges in gap:", charge_text(visible_states))
print("Transition levels:", level_text(visible_levels), "eV")
for x in levels:
    value = min(e + q * x for q, e in energies.items())
    print(f"Envelope energy at {float(x):.2f} eV: {float(value):.2f} eV")
for q in (1, 0, -1):
    print(f"Local U, charge {charge_text([q])}: {float(u_values[q]):.2f} eV")
for q in (1, -1):
    print(f"Hidden height, charge {charge_text([q])}: {float(heights[q]):.2f} eV")
print(f"Charges in {float(narrow_window):.1f} eV window:", charge_text(narrow_states))
print("Cascade e_q for +3 to 0:", level_text(cascade.values()), "eV")
print("Cascade local U for +2, +1:", level_text(cascade_u.values()), "eV")
print("Single-screen charges:", charge_text(one_pass))
print("Single-screen levels:", level_text(one_pass_levels), "eV")
print("Correct cascade charges:", charge_text(cascade_states))
print("Correct cascade level:", level_text(cascade_levels), "eV")
print(f"Cascade crossing evaluations: {len(cascade_trace)}")
for temperature in (400, 1000):
    print(f"kT at {temperature} K: {K_EV * temperature:.4f} eV")
    for q in (1, -1):
        print(f"Peak fraction {charge_text([q])}, {temperature} K, spin only: "
              f"{peaks[temperature, q]:.3g}")
    print(f"Vibrational lowering at {temperature} K: "
          f"{vibration_gains[temperature]:.4f} eV")
    print(f"Free-energy charges at {temperature} K:",
          charge_text(thermal_envelopes[temperature][0]))
print("Free-energy levels at 1000 K:", level_text(thermal_envelopes[1000][1]), "eV")
print(f"Peak -1 fraction at 1000 K, spin and modes: {full_peak:.3f}")
print(f"Spin-only exposure temperature for -1: {spin_temperature:.0f} K")
print(f"Cubic Madelung constant: {madelung:.4f}")
print(f"Image energy for unit charge: {image_energy:.3f} eV")
print("Levels without image correction:", level_text(raw_levels), "eV")
print(f"Local U of -1 without correction: {raw_u[-1]:.3f} eV")
print(f"Potential drop, {film_nm:.0f} nm at {field_mv_cm:.0f} MV/cm: "
      f"{potential_drop:.2f} V")
print("finished without a failed check")
```

Running it gives:

```
Random exact cases: 500
Hidden states with positive local U: 62
Model e_q, charge +2: 0.0 eV
Model e_q, charge +1: 3.9 eV
Model e_q, charge 0: 7.0 eV
Model e_q, charge -1: 12.3 eV
Model e_q, charge -2: 17.4 eV
Model gap: 6.0 eV
Trace (+2/+1): 3.90 eV, accept
Trace (+1/0): 3.10 eV, remove +1
Trace (+2/0): 3.50 eV, accept
Trace (0/-1): 5.30 eV, accept
Trace (-1/-2): 5.10 eV, remove -1
Trace (0/-2): 5.20 eV, accept
Stable charges in gap: +2, 0, -2
Transition levels: 3.500, 5.200 eV
Envelope energy at 3.50 eV: 7.00 eV
Envelope energy at 5.20 eV: 7.00 eV
Local U, charge +1: -0.80 eV
Local U, charge 0: 2.20 eV
Local U, charge -1: -0.20 eV
Hidden height, charge +1: 0.40 eV
Hidden height, charge -1: 0.10 eV
Charges in 4.0 eV window: +2, 0
Cascade e_q for +3 to 0: 0.000, 2.000, 4.600, 5.400 eV
Cascade local U for +2, +1: 0.600, -1.800 eV
Single-screen charges: +3, +2, 0
Single-screen levels: 2.000, 1.700 eV
Correct cascade charges: +3, 0
Correct cascade level: 1.800 eV
Cascade crossing evaluations: 5
kT at 400 K: 0.0345 eV
Peak fraction +1, 400 K, spin only: 9.12e-06
Peak fraction -1, 400 K, spin only: 0.0521
Vibrational lowering at 400 K: 0.0234 eV
Free-energy charges at 400 K: +2, 0, -2
kT at 1000 K: 0.0862 eV
Peak fraction +1, 1000 K, spin only: 0.00955
Peak fraction -1, 1000 K, spin only: 0.239
Vibrational lowering at 1000 K: 0.0539 eV
Free-energy charges at 1000 K: +2, 0, -1, -2
Free-energy levels at 1000 K: 3.500, 5.186, 5.214 eV
Peak -1 fraction at 1000 K, spin and modes: 0.369
Spin-only exposure temperature for -1: 1674 K
Cubic Madelung constant: 2.8373
Image energy for unit charge: 0.102 eV
Levels without image correction: 3.704, 4.996 eV
Local U of -1 without correction: -0.404 eV
Potential drop, 2 nm at 1 MV/cm: 0.20 V
finished without a failed check
```
